**Relative time spread of a filament built by N sequential events**

For N independent, irreversible stages of equal rate k, the completion time has CV = standard deviation/mean = 1/√N, while a single event of constant rate has CV = 1. The program integrates the survival probability from the master equation and asserts this law for N = 1, 2, 4, 8, 16 and 32. It also asserts the formula for one set of unequal stages, and, for six random reversible chains, the decay-rate formula and the lower bound 1/√N. Random sampling tests Weibull-distributed stages, simultaneous events, ten competing columns and rate errors shared by all stages. The example is a hafnium-oxide cell with rough parameters, among them an assumed effective hopping barrier of 1.3 eV; its 2 nm gap closes in eight vacancy hops under a 0.2 V read voltage. Equal stages give CV = 0.354; field growth, backward hops and Joule heating together raise it to 0.488 if the full read voltage always falls across the remaining gap, with no series resistance. A barrier spread of 10 meV between cells raises the equal-stage value to 0.500 and sets a floor of 0.333 that more stages cannot remove.

## Program and output

```python
"""Relative time spread of a filament completed by N sequential events.

Result under test: N independent, irreversible stages of equal rate k give
    CV = standard deviation / mean = 1/sqrt(N),
while a single event of constant rate gives CV = 1.
Also tested: unequal and reversible stages, simultaneous events, and rate
errors shared by all stages.
forward[n]  : rate from n to n+1 completed events (n = 0..N-1)
backward[n] : rate from n to n-1 completed events (backward[0] = 0)
Completion (N events) is absorbing. Times in s, energies in eV, lengths in nm.
"""
import numpy as np
from scipy import constants
from scipy.integrate import simpson, quad
from scipy.linalg import expm, eigvalsh_tridiagonal
from scipy.special import gammainc, gammaincc, gamma
from scipy.stats import gamma as gamma_law

rng = np.random.default_rng(12345)


def generator(forward, backward):
    """Matrix A of dp/dt = A p for the states that are not yet complete."""
    size = len(forward)
    matrix = np.diag(-(forward + backward))
    for n in range(size - 1):
        matrix[n + 1, n] = forward[n]
        matrix[n, n + 1] = backward[n + 1]
    return matrix


def integrated_moments(forward, backward):
    """Mean and CV by time integration of the survival probability."""
    matrix = generator(forward, backward)
    start = np.zeros(len(forward))
    start[0] = 1.0
    time_scale = -np.linalg.solve(matrix, start).sum()  # sets the grid only
    step = time_scale / 400
    propagator = expm(matrix * step)
    survival = np.empty(16001)
    state = start
    for i in range(len(survival)):
        survival[i] = state.sum()
        state = propagator @ state
    times = step * np.arange(len(survival))
    mean = simpson(survival, x=times)
    second = 2 * simpson(times * survival, x=times)
    return mean, np.sqrt(second / mean**2 - 1)


def decay_rate_moments(forward, backward):
    """Mean and CV from the decay rates of the chain."""
    coupling = np.sqrt(forward[:-1] * backward[1:])
    rates = -eigvalsh_tridiagonal(-(forward + backward), coupling)
    tau = 1 / rates
    return tau.sum(), np.sqrt((tau**2).sum()) / tau.sum()


def early_probability(forward, backward, fraction):
    """Probability of completion before fraction * mean."""
    mean, _ = decay_rate_moments(forward, backward)
    matrix = generator(forward, backward)
    return 1 - expm(matrix * fraction * mean)[:, 0].sum()


def sample_cv(sample):
    return sample.std() / sample.mean()


# ---- equal stages: master equation against 1/sqrt(N)
print("Equal stages: N, CV from master equation, 1/sqrt(N)")
for count in (1, 2, 4, 8, 16, 32):
    mean, cv = integrated_moments(np.full(count, 1.7), np.zeros(count))
    assert abs(mean * 1.7 / count - 1) < 1e-6
    assert abs(cv * np.sqrt(count) - 1) < 1e-6
    print(f"  {count:2d}  {cv:.4f}  {1 / np.sqrt(count):.4f}")

# ---- unequal irreversible stages
tau = np.array([1.0, 0.3, 2.0, 0.7])
_, cv_unequal = integrated_moments(1 / tau, np.zeros(4))
assert abs(cv_unequal - np.sqrt((tau**2).sum()) / tau.sum()) < 1e-6
assert cv_unequal > 1 / np.sqrt(4)
print(f"Stages of mean 1, 0.3, 2, 0.7: CV = {cv_unequal:.4f}, "
      f"effective number = {1 / cv_unequal**2:.2f}")

# ---- random reversible chains: decay-rate formula and lower bound
for _ in range(6):
    forward = np.exp(rng.normal(size=5))
    backward = np.exp(rng.normal(size=5) - 0.5)
    backward[0] = 0.0
    mean_a, cv_a = integrated_moments(forward, backward)
    mean_b, cv_b = decay_rate_moments(forward, backward)
    assert abs(mean_a / mean_b - 1) < 1e-5 and abs(cv_a / cv_b - 1) < 1e-5
    assert cv_a > 1 / np.sqrt(5)

# ---- sampled contrasts; sampling error of a CV is a few parts in 1000
N = 8
samples = 400000
shape = 0.7
weibull_cv = np.sqrt(gamma(1 + 2 / shape) / gamma(1 + 1 / shape)**2 - 1)
cv_weibull_sum = sample_cv(rng.weibull(shape, (samples, N)).sum(axis=1))
assert abs(cv_weibull_sum * np.sqrt(N) / weibull_cv - 1) < 0.015
print(f"Weibull stages (shape {shape}): one-stage CV = {weibull_cv:.3f}, "
      f"sampled CV for N={N}: {cv_weibull_sum:.3f}, "
      f"formula {weibull_cv / np.sqrt(N):.3f}")

stage_times = rng.exponential(size=(samples, N))
cv_any = sample_cv(stage_times.min(axis=1))
cv_all = sample_cv(stage_times.max(axis=1))
j = np.arange(1, N + 1)
cv_all_formula = np.sqrt((1 / j**2).sum()) / (1 / j).sum()
assert abs(cv_any - 1) < 0.015
assert abs(cv_all / cv_all_formula - 1) < 0.015
print(f"Any one of {N} simultaneous events suffices: sampled CV = {cv_any:.3f}")
print(f"All {N} simultaneous events needed: sampled CV = {cv_all:.3f}, "
      f"formula {cv_all_formula:.3f}")

# ---- worked example: read disturb of a hafnium-oxide cell, rough values
gap, hop, charge = 2.0, 0.25, 2          # nm, nm, elementary charges
barrier, attempt = 1.3, 1e13             # eV, 1/s
voltage, temperature = 0.2, 358.0        # V, K
boltzmann = constants.k / constants.e    # eV/K
thermal = boltzmann * temperature
day = constants.day
assert round(gap / hop) == N
field = voltage / gap                    # V/nm; 1 V/nm = 10 MV/cm
lowering = charge * hop * field / 2      # eV
rate = attempt * np.exp(-(barrier - lowering) / thermal)
equal, none = np.full(N, rate), np.zeros(N)
mean_equal, cv_equal = integrated_moments(equal, none)
assert abs(cv_equal - 1 / np.sqrt(N)) < 1e-6
print(f"Inputs: gap {gap} nm, hop {hop} nm, N = {N}, charge {charge} e, "
      f"barrier {barrier} eV")
print(f"Inputs: attempt frequency {attempt:.0e} 1/s, voltage {voltage} V, "
      f"temperature {temperature:.0f} K")
print(f"Thermal energy = {thermal:.5f} eV")
print(f"Initial field = {10 * field:.2f} MV/cm, "
      f"barrier lowering = {lowering:.4f} eV")
print(f"Stage rate = {rate:.3e} 1/s, stage time = {1 / rate / day:.3f} days")
print(f"Mean closing time = {mean_equal:.3e} s = {mean_equal / day:.2f} days")
print(f"Standard deviation: {N} stages {cv_equal * mean_equal / day:.2f} days, "
      f"single event of same mean {mean_equal / day:.2f} days")

fraction = 0.1
early_equal = early_probability(equal, none, fraction)
early_single = 1 - np.exp(-fraction)
assert abs(early_equal / gammainc(N, fraction * N) - 1) < 1e-6
print(f"P(closed before {fraction} mean): single event {early_single:.4f}, "
      f"{N} stages {early_equal:.3e}")
ratio_single = np.log(0.01) / np.log(0.99)
ratio_equal = gamma_law.ppf(0.99, N) / gamma_law.ppf(0.01, N)
print(f"Time ratio of 99% to 1% closed: single event {ratio_single:.0f}, "
      f"{N} stages {ratio_equal:.2f}")

# ---- neglected effects; the full voltage is assumed to fall across the gap
resistance_thermal = 1e6                 # K/W, rough
current_open, current_closed = 1e-6, 20e-6   # A, rough


def cell_chain(growing_field, reverse, heating, local_factor=1.0):
    n = np.arange(N)
    gaps = gap - hop * n if growing_field else np.full(N, gap)
    lower = local_factor * charge * hop * voltage / gaps / 2
    current = current_open * (current_closed / current_open)**(n / N)
    rise = resistance_thermal * voltage * current if heating else 0 * current
    energy = boltzmann * (temperature + rise)
    forward = attempt * np.exp(-(barrier - lower) / energy)
    backward = np.zeros(N)
    if reverse:  # the hop back crosses the same saddle in the same field
        backward[1:] = attempt * np.exp(-(barrier + lower[:-1]) / energy[1:])
    return forward, backward, rise


print("Neglected effects: CV, effective stages, mean (days), P(early)")
cases = (("equal stages", (False, False, False)),
         ("growing field", (True, False, False)),
         ("backward hops", (False, True, False)),
         ("Joule heating", (False, False, True)),
         ("all three", (True, True, True)),
         ("all three, local field x2", (True, True, True, 2.0)))
for label, options in cases:
    forward, backward, rise = cell_chain(*options)
    mean, cv = integrated_moments(forward, backward)
    mean_check, cv_check = decay_rate_moments(forward, backward)
    assert abs(mean / mean_check - 1) < 1e-5 and abs(cv / cv_check - 1) < 1e-5
    assert cv > 1 / np.sqrt(N) - 1e-6
    early = early_probability(forward, backward, fraction)
    print(f"  {label}: {cv:.4f}, {1 / cv**2:.2f}, {mean / day:.2f}, {early:.2e}")

grown, _, _ = cell_chain(True, False, False)
print(f"Growing field: last-stage field {10 * voltage / hop:.1f} MV/cm, "
      f"last/first rate = {grown[-1] / grown[0]:.0f}")
print(f"Backward/forward rate at initial field = "
      f"{np.exp(-2 * lowering / thermal):.3f}")
print(f"Heating inputs: {resistance_thermal:.0e} K/W, current "
      f"{current_open * 1e6:.0f} to {current_closed * 1e6:.0f} uA")
print(f"Temperature rise: first stage {rise[0]:.2f} K, last {rise[-1]:.2f} K")

# ---- competing independent columns: the first complete column closes the gap
columns = 10
grid = np.linspace(0, 60, 60001)         # time in units of one stage time
first_survival = gammaincc(N, grid)**columns
first_mean = simpson(first_survival, x=grid)
first_second = 2 * simpson(grid * first_survival, x=grid)
cv_columns = np.sqrt(first_second / first_mean**2 - 1)
sampled_first = rng.gamma(N, size=(100000, columns)).min(axis=1)
assert abs(sample_cv(sampled_first) / cv_columns - 1) < 0.015
print(f"First of {columns} columns: CV = {cv_columns:.3f}, "
      f"mean = {first_mean / rate / day:.2f} days")

# ---- rate errors common to all stages
def shared_cv(s, count):
    return np.sqrt((1 + 1 / count) * np.exp(s**2) - 1)


def shared_early(s, part):
    """Probability of completion before part * mean, averaged over ln k."""
    def integrand(x):
        argument = part * N * np.exp(s**2 / 2 + s * x)
        return gammainc(N, argument) * np.exp(-x**2 / 2) / np.sqrt(2 * np.pi)
    return quad(integrand, -10, 10, epsabs=1e-13, limit=200)[0]


barrier_spread, temperature_spread = 0.010, 1.0    # eV, K
s_barrier = barrier_spread / thermal
s_temperature = (barrier - lowering) * temperature_spread / thermal / temperature
shared = np.exp(s_barrier * rng.normal(size=samples))
sampled_shared = rng.gamma(N, size=samples) * shared
assert abs(sample_cv(sampled_shared) / shared_cv(s_barrier, N) - 1) < 0.015
half = np.mean(sampled_shared < 0.5 * N * np.exp(s_barrier**2 / 2))
assert abs(half - shared_early(s_barrier, 0.5)) < 0.004
for label, s in ((f"barrier shift {1000 * barrier_spread:.0f} meV", s_barrier),
                 (f"temperature shift {temperature_spread:.0f} K", s_temperature)):
    print(f"Common {label}: s = {s:.3f}, CV = {shared_cv(s, N):.3f}, "
          f"floor = {np.sqrt(np.expm1(s**2)):.3f}, "
          f"P(early) = {shared_early(s, fraction):.2e}")

print("success")
```

Printed output:

```
Equal stages: N, CV from master equation, 1/sqrt(N)
   1  1.0000  1.0000
   2  0.7071  0.7071
   4  0.5000  0.5000
   8  0.3536  0.3536
  16  0.2500  0.2500
  32  0.1768  0.1768
Stages of mean 1, 0.3, 2, 0.7: CV = 0.5906, effective number = 2.87
Weibull stages (shape 0.7): one-stage CV = 1.462, sampled CV for N=8: 0.516, formula 0.517
Any one of 8 simultaneous events suffices: sampled CV = 1.002
All 8 simultaneous events needed: sampled CV = 0.454, formula 0.455
Inputs: gap 2.0 nm, hop 0.25 nm, N = 8, charge 2 e, barrier 1.3 eV
Inputs: attempt frequency 1e+13 1/s, voltage 0.2 V, temperature 358 K
Thermal energy = 0.03085 eV
Initial field = 1.00 MV/cm, barrier lowering = 0.0250 eV
Stage rate = 1.125e-05 1/s, stage time = 1.029 days
Mean closing time = 7.112e+05 s = 8.23 days
Standard deviation: 8 stages 2.91 days, single event of same mean 8.23 days
P(closed before 0.1 mean): single event 0.0952, 8 stages 2.050e-06
Time ratio of 99% to 1% closed: single event 458, 8 stages 5.51
Neglected effects: CV, effective stages, mean (days), P(early)
  equal stages: 0.3536, 8.00, 8.23, 2.05e-06
  growing field: 0.4281, 5.46, 4.18, 2.84e-05
  backward hops: 0.4210, 5.64, 9.95, 7.04e-06
  Joule heating: 0.3550, 7.93, 7.33, 2.11e-06
  all three: 0.4881, 4.20, 4.40, 6.06e-05
  all three, local field x2: 0.4997, 4.00, 1.35, 1.74e-04
Growing field: last-stage field 8.0 MV/cm, last/first rate = 291
Backward/forward rate at initial field = 0.198
Heating inputs: 1e+06 K/W, current 1 to 20 uA
Temperature rise: first stage 0.20 K, last 2.75 K
First of 10 columns: CV = 0.245, mean = 4.39 days
Common barrier shift 10 meV: s = 0.324, CV = 0.500, floor = 0.333, P(early) = 3.48e-05
Common temperature shift 1 K: s = 0.115, CV = 0.374, floor = 0.116, P(early) = 3.04e-06
success
```
